# A wide-gap n-type oxide whose conduction band is not s-like

**The argument under review.** The manuscript treats a film of a cubic perovskite titanate and reasons as follows. The oxide has a wide gap and conducts by electrons. Its conduction band is therefore built from metal s orbitals, as in In$_2$O$_3$. An s orbital has no preferred direction, so one isotropic effective mass describes each electron in the film.

The last step is sound near the minimum of an s band at $\Gamma$ in a cubic crystal. The step before it needs examination. A wide gap says that the lowest empty cation level lies well above the filled oxygen 2p levels, and n-type conduction says that donors can put electrons into that empty level. Neither fact states its angular momentum. In a titanate the lowest empty cation level is Ti 3d, and the octahedron of oxygens places the three orbitals $d_{xy}$, $d_{yz}$, $d_{zx}$ below the other two. The question is what band such an orbital forms.

**Which oxygen orbitals couple to $d_{xy}$.** Put Ti at the origin and oxygens at distance $a/2$ along $\pm x$, $\pm y$, $\pm z$, with straight Ti–O–Ti bonds. The crystal potential is unchanged by the reflections $x\to-x$, $y\to-y$ and $z\to-z$. A hopping integral between two orbitals vanishes if a reflection that keeps both atoms in place gives the orbitals opposite parities.

An oxygen on the $z$ axis is kept in place by $x\to-x$ and by $y\to-y$. The function $d_{xy}\propto xy$ is odd under both. A p orbital on that oxygen is odd under at most one of them: $p_x$ under the first, $p_y$ under the second, $p_z$ under neither. All three integrals vanish.

An oxygen on the $x$ axis is kept in place by $y\to-y$ and $z\to-z$. Here $d_{xy}$ is odd under the first and even under the second, and $p_y$ alone among the p orbitals shares these parities. This is a pi bond; call its integral $t$ for the oxygen at $+a/2$. Since $d_{xy}$ changes sign under $x\to-x$ and $p_y$ does not, the integral at $-a/2$ is $-t$. On the $y$ axis the same reasoning leaves $p_x$, with integrals $\pm t$.

**The band.** Assume orthogonal orbitals, no spin-orbit coupling, and hopping between Ti and its nearest oxygens alone. Let $E_d$ and $E_p$ be the site energies and $\Delta=E_d-E_p>0$. The Bloch sums of $d_{xy}$ and of $p_y$ on the $x$ bonds are coupled by

$$t\,e^{ik_xa/2}-t\,e^{-ik_xa/2}=2it\,s_x,\qquad s_x=\sin(k_xa/2),$$

and likewise by $2it\,s_y$ for $p_x$ on the $y$ bonds. These two oxygen orbitals couple to no other member of the $d_{xy},d_{yz},d_{zx}$ set, nor to the two higher d orbitals, again by parity. The amplitudes $c_d,c_1,c_2$ therefore obey a closed set of equations:

$$(E-E_d)c_d=2it(s_xc_1+s_yc_2),$$
$$(E-E_p)c_1=-2it\,s_xc_d,\qquad (E-E_p)c_2=-2it\,s_yc_d.$$

Multiply the first by $E-E_p$ and insert the other two. Because $(2it)(-2it)=4t^2$, states with $c_d\neq0$ satisfy

$$(E-E_d)(E-E_p)=4t^2(s_x^2+s_y^2).$$

The upper root of this quadratic is the conduction band:

$$E_{xy}(\mathbf k)=\frac{E_d+E_p}{2}+\sqrt{\frac{\Delta^2}{4}+4t^2(s_x^2+s_y^2)}.$$

It does not contain $k_z$. In this model the $d_{xy}$ band is flat along $z$ at every $k_x,k_y$, and its minimum is the whole line $k_x=k_y=0$, not a point. The third solution is a nonbonding oxygen state at $E_p$, so the gap is $\Delta$.

**Mass, and the s band for comparison.** For small $k$, $s_x^2+s_y^2\approx a^2(k_x^2+k_y^2)/4$, and the root expands as $\Delta/2+4t^2(s_x^2+s_y^2)/\Delta$. Hence

$$E_{xy}\approx E_d+\frac{t^2a^2}{\Delta}(k_x^2+k_y^2).$$

Comparison with $k^2/2m$ in atomic units gives

$$m_x=m_y=m=\frac{\Delta}{2t^2a^2},\qquad \frac1{m_z}=0.$$

An s orbital is even under all three reflections, so on each bond it couples to the p orbital pointing along that bond. All three sines then appear, and $4t^2(s_x^2+s_y^2)$ is replaced by $4t_s^2(s_x^2+s_y^2+s_z^2)$. The mass is $\Delta/(2t_s^2a^2)$ in every direction. The gap is again $\Delta$: the same gap is compatible with either kind of band.

Take round parameters $a=3.9$ Å, $\Delta=3.2$ eV and $t=1.2$ eV. With $\hbar^2/m_e=7.62$ eV Å$^2$,

$$\frac{m}{m_e}=\frac{7.62\times3.2}{2\times1.2^2\times3.9^2}=0.56.$$

From $\Gamma$ to the zone edge along $x$, the $d_{xy}$ band rises by $-1.6+\sqrt{1.6^2+4\times1.2^2}=1.28$ eV. Along $z$ it rises by nothing. For the s band, keep $a$ and $\Delta$ fixed and set $t_s=2.0$ eV, chosen to give a light mass of the rough size found in In$_2$O$_3$. The mass is $0.20\,m_e$, and the rise is 2.7 eV along $z$ as along $x$. The lighter mass follows from the larger hopping; the isotropy follows from the orbital's symmetry.

**What the flat band does not imply.** It would be a second error to conclude that a cubic titanate insulates along $z$. The $d_{yz}$ and $d_{zx}$ bands follow by permuting the axes, and both disperse along $z$. In the unstrained cubic crystal the three branches are equally filled. With the same relaxation time in each, the conductivity along any axis contains the average inverse mass

$$\frac1{m_c}=\frac13\left(\frac1m+\frac1m+0\right)=\frac{2}{3m},\qquad m_c=\tfrac32m=0.84\,m_e.$$

An isotropic measured conductivity is thus no evidence for an s band.

This uses the parabolic mass. At temperature $T$ the bending of the band adds a correction. Write $u=4t^2(s_x^2+s_y^2)/\Delta$, so that $E_{xy}-E_d\approx u-u^2/\Delta$ and

$$\frac{\partial^2E}{\partial k_x^2}\approx\frac{\partial^2u}{\partial k_x^2}\left(1-\frac{2u}{\Delta}\right)-\frac{2}{\Delta}\left(\frac{\partial u}{\partial k_x}\right)^2,\qquad \frac{\partial^2u}{\partial k_x^2}\approx\frac1m\left(1-\frac{k_x^2a^2}{2}\right).$$

For a dilute gas, $\langle u\rangle=kT$ and $\langle k_x^2\rangle=m\,kT$. With $ma^2=\Delta/2t^2$, the average inverse mass falls by the fraction

$$kT\left(\frac{\Delta}{4t^2}+\frac4\Delta\right).$$

At 300 K, where $kT=0.026$ eV, this is about 5%. Averaging the curvature of the full band numerically with Boltzmann weights gives $0.58\,m_e$ in place of $0.56\,m_e$, in agreement.

**How flat the band remains beyond the model.** Three neglected terms matter, in different ways.

*Oxygen–oxygen hopping.* On the line $k_x=k_y=0$, Bloch states can still be classified by $x\to-x$ and $y\to-y$. The $d_{xy}$ sum is odd under both, and no sum of oxygen p orbitals is. This line stays flat. At general $k_x,k_y$ the protection is lost. I diagonalized the Hamiltonian of the three d and nine p orbitals with rough nearest-neighbour O–O integrals of 0.6 eV (sigma) and $-0.1$ eV (pi). At $k_x=0.5\pi/a$, $k_y=0.3\pi/a$, the state with the largest $d_{xy}$ weight then changes by less than 0.001 eV between $k_z=0$ and $k_z=\pi/a$. The larger effect is local: where the $d_{yz}$ and $d_{zx}$ bands cross the $d_{xy}$ band along this line, O–O hopping mixes the orbitals, and the largest avoided crossing is about 0.03 eV. The same integrals broaden the oxygen bands. The highest oxygen level, reached at $k_x=k_y=\pi/a$ for every $k_z$ and on the equivalent lines, rises by twice the difference of the two integrals, 1.4 eV, so at fixed $\Delta$ the gap falls to 1.8 eV. Gap and $\Delta$ are equal only without this hopping.

*Direct Ti–Ti hopping.* Two $d_{xy}$ orbitals stacked along $z$ overlap weakly, with an integral $V_\delta<0$. Measured from its minimum, this adds $2|V_\delta|(1-\cos k_za)$, a width of $4|V_\delta|$ and a mass $1/(2|V_\delta|a^2)$. For a rough $V_\delta=-0.035$ eV the width is 0.14 eV and the mass is about $7\,m_e$. The band is heavy along $z$, no longer flat. With this term alone added, and with all masses taken at the band bottom, the inverse-mass average changes little: $m_c$ becomes $0.80\,m_e$. Direct hopping between $d_{xy}$ orbitals along $x$ and $y$, left out here, would change $m$ but would not make the band depend on $k_z$.

*Spin-orbit coupling.* Add $\lambda\,\mathbf L\cdot\mathbf S$ on Ti. Acting with $\mathbf L=-i\,\mathbf r\times\nabla$ on the product functions, and keeping the three low d orbitals, gives

$$L_x\,xy=i\,zx,\qquad L_y\,xy=-i\,yz,\qquad L_z\,yz=-i\,zx,\qquad L_z\,zx=i\,yz.$$

So $L_+\,xy=(L_x+iL_y)\,xy=yz+i\,zx=\sqrt2A$, with $A=(yz+i\,zx)/\sqrt2$ and $L_zA=-A$. The term $\tfrac12\lambda L_+S_-$ couples $xy\uparrow$ to $A\downarrow$ with strength $\lambda/\sqrt2$, and $\lambda L_zS_z$ shifts $A\downarrow$ by $+\lambda/2$. On the line $k_x=k_y=0$, let $\varepsilon(k_z)$ be the common energy of $d_{yz}$ and $d_{zx}$ above $E_d$. To leading order in $\lambda/\Delta$, energies $E$ measured from $E_d$ obey

$$E\left(E-\varepsilon-\frac\lambda2\right)=\frac{\lambda^2}{2}.$$

At $\varepsilon=0$ the lower root is $-\lambda/2$. For $\varepsilon\gg\lambda$ it approaches zero from below, so the total rise is less than $\lambda/2$. Differentiating the equation gives $dE/d\varepsilon=E/(2E-\varepsilon-\lambda/2)$, which is $1/3$ at $\Gamma$. The lowest band there has mass $3m=1.7\,m_e$ along $z$, because its state is a mixture and not pure $d_{xy}$. With a rough $\lambda=0.02$ eV, the rise is 0.01 eV, below $kT$ at room temperature.

**Comparison with real titanates.** A lattice constant near 3.9 Å and a gap somewhat above 3 eV are typical of cubic perovskite titanates; the hopping integrals are rough values. Setting $\Delta$ equal to the gap is a further simplification: with O–O hopping included, a gap above 3 eV needs a larger $\Delta$, and the masses change as well. With the O–O integrals above, the light mass is about $0.50\,m_e$ at $\Delta=3.2$ eV and about $0.76\,m_e$ at $\Delta=4.6$ eV, which restores a gap of 3.2 eV. For the flatness along $z$, the assumption that fails most visibly is the absence of direct Ti–Ti hopping, since its width of 0.14 eV is about five times $kT$ at 300 K. The carrier density shows the effect. A band that is flat along $z$ has $m/(\pi\hbar^2a)$ states per energy and volume, spin included. With the Fermi level at the band edge, three such branches hold

$$n=\frac{3m\,kT\ln2}{\pi\hbar^2a}=3.2\times10^{20}\ \text{cm}^{-3}.$$

Summing the Fermi function over the full band gives $3.3\times10^{20}$ cm$^{-3}$. Including $V_\delta$ in the sum lowers it to $0.9\times10^{20}$ cm$^{-3}$, since most values of $k_z$ now cost energy. A strictly two-dimensional picture of the bulk thus overestimates this density about 3.5 times from $V_\delta$ alone. Adding spin-orbit coupling, with the Fermi level at the shifted band edge, lowers the density further to $0.7\times10^{20}$ cm$^{-3}$, a factor of about 4.5. The masses here are band masses, without dressing by lattice vibrations, and rotated octahedra would break some or all of the reflections used above.

**Consequence for the film.** Take $N$ Ti layers stacked along $z$, with equal site energies, no electric field, and oxygens outside both end layers. At $k_x=k_y=0$, eliminating the oxygens from the $d_{yz}$ chain gives

$$(E-E_d)(E-E_p)\,d_n=t^2(2d_n-d_{n+1}-d_{n-1}),\qquad d_0=d_{N+1}=0.$$

The solutions $d_n=\sin[\pi jn/(N+1)]$ turn the right-hand side into $4t^2\sin^2[\pi j/2(N+1)]\,d_n$. For $N=10$, a film of 39 Å, the lowest $d_{yz}$ level lies 0.036 eV above $E_d$. The $d_{xy}$ level is not raised by confinement in the pure model; with $V_\delta$ it rises by $2|V_\delta|[1-\cos(\pi/11)]=0.003$ eV. An isotropic s band has no such splitting between orbitals.

The splitting depends on the surfaces. If the outer oxygens are missing, a uniform $d_n$ leaves every remaining oxygen amplitude zero, and the lowest $d_{yz}$ level stays at $E_d$. It is also comparable with the spin-orbit splitting at $\Gamma$, $3\lambda/2=0.03$ eV, so spin-orbit coupling would partly mix the levels of this film.

**Requested revision.** The inference from "wide-gap and n-type" to "s-like" should be withdrawn. The orbital character has to be established separately, and the film analysis should use three anisotropic branches in place of one isotropic mass.

Numbers in the example were calculated in double precision.
